# Oxide Islands and the Thickness Inferred from Substrate Photoelectrons

### Problem

An oxide grown on a two-dimensional channel material has nucleated in patches. Flat-topped islands of height $h=4$ nm cover the area fraction $c=1/2$, and the rest of the channel is bare. Photoelectrons from the substrate, here the channel material, are collected along the surface normal. Their attenuation length in the oxide is $L=2$ nm. The measured intensity, divided by that of the clean substrate, is converted to a thickness as if the oxide were a uniform film.

1. What uniform thickness $d$ is inferred?
2. How does it compare with the true mean thickness $m$, the oxide volume per unit area?
3. Can the oxide's own photoelectron line, or a tilted measurement, reveal the islands?

This deposit differs from half a monolayer of oxide gathered into islands of the same height. With a monolayer roughly 0.3 nm thick, half a monolayer has a mean thickness of 0.15 nm; gathered into islands 4 nm high, it covers $0.15/4=3.75\,\%$ of the surface, not half. Here "half" means half of the area, and 4 nm is a height. If 4 nm were a width, the height would be missing and the problem would have no answer.

The assumptions are straight electron paths, exponential attenuation, vertical island walls, a substrate unchanged by the oxide, and an analysed spot much wider than an island.

### First estimate by scaling

For straight paths the only lengths that matter at normal emission are $h$ and $L$, so $d$ must have the form $L\,f(h/L,\,c)$. Two limits show its size.

If $h\ll L$, every island removes a small fraction $h/L$ of the flux beneath it. The total loss is $ch/L$, the same as for a uniform film of thickness $ch$, so $d\approx ch=m$.

If $h\gg L$, the islands are opaque. The signal is then the bare fraction $1-c$, and setting $e^{-d/L}=1-c$ gives

$$d\approx L\ln\frac{1}{1-c}.$$

Here $h/L=2$. An island passes $e^{-2}\approx0.14$ of the flux, so it is closer to opaque than to transparent. The first estimate is therefore

$$d\approx(2\ \text{nm})\ln 2\approx1.39\ \text{nm}.$$

Some flux does leak through the islands. The true signal is thus larger than assumed, and the estimate must be too high.

### Exact solution within the model

**The signal.** Over a path element $ds$ in the oxide the flux $I$ falls by $dI=-I\,ds/L$. Integration over a thickness $t$ gives the transmission $e^{-t/L}$. Electrons may start at various depths in the substrate, but the losses they suffer there are the same under bare and covered areas. That common factor cancels when the intensity is divided by the clean-substrate value.

The detector adds intensities from all parts of the spot. The bare fraction $1-c$ transmits 1 and the covered fraction $c$ transmits $e^{-h/L}$, so the relative signal is

$$T=1-c+c\,e^{-h/L}.$$

With the given numbers,

$$T=0.5+0.5\times0.1353=0.5677.$$

**The inferred thickness.** A uniform film would give $T=e^{-d/L}$. Taking the logarithm and solving for $d$,

$$d=-L\ln T=-L\ln\!\left(1-c+c\,e^{-h/L}\right),$$

$$d=-(2\ \text{nm})\ln 0.5677=1.132\ \text{nm}.$$

**The true mean.** Averaging the thickness itself gives

$$m=(1-c)\times0+c\,h=0.5\times4\ \text{nm}=2\ \text{nm}.$$

The inferred thickness is 0.57 of the true mean, a shortfall of 0.87 nm. A uniform film containing the same amount of oxide would transmit $e^{-1}=0.368$ instead of 0.568.

**Why the error has this sign.** For any real $x$, $e^x\ge1+x$, with equality only at $x=0$, because the exponential curve lies above its tangent there. Put $x=-(t-m)/L$ and multiply by $e^{-m/L}$:

$$e^{-t/L}\ge e^{-m/L}\left(1-\frac{t-m}{L}\right).$$

Now average over the area. The mean of $t-m$ is zero, so $T\ge e^{-m/L}$, and hence $d\le m$. Equality requires the same thickness everywhere. Physically, each further layer of oxide removes less signal than the layer before it. Moving oxide from thin places to thick ones therefore gains more signal where the film is thinned than it loses where the film is thickened.

Within these assumptions $d$ is a lower bound on the mean thickness, and the signal alone gives no upper bound. The same $T=0.5677$ could come from a closed film of 1.132 nm, or from very tall islands covering a fraction just above $1-T=0.432$. Correcting $d$ requires a second, independent piece of information. Microscopy can supply $c$ or $h$. For flat-topped islands a line with a different attenuation length also fixes both, though sensitively: with an oxide line of length 1.65 nm, a 1 % error in its intensity moves $m$ by about 10 %.

### Comparison of estimate and solution

For $c=1/2$ the exact result can be split into the first estimate and its correction:

$$d=-L\ln\frac{1+e^{-h/L}}{2}=L\ln2-L\ln\!\left(1+e^{-h/L}\right).$$

The terms are $1.386$ nm and $2\ln(1.1353)=0.254$ nm, whose difference is $1.132$ nm. The opaque-island estimate is 22 % above the exact value, and the whole excess comes from leakage through the islands. The transparent-island estimate, 2 nm, is 77 % above it.

The opaque limit also shows what the measurement cannot see. If the islands grow taller at fixed coverage, $m$ rises without limit while $d$ approaches 1.39 nm.

A second estimate starts from a nearly uniform film. Write $t=m+\delta$, with $\langle\delta\rangle=0$ and variance $\sigma^2=\langle\delta^2\rangle$. Expanding the exponential,

$$T=e^{-m/L}\left(1+\frac{\sigma^2}{2L^2}-\frac{\langle\delta^3\rangle}{6L^3}+\dots\right).$$

Using $\ln(1+y)\approx y$ for small $y$ and multiplying by $-L$,

$$d\approx m-\frac{\sigma^2}{2L},$$

where the next term is of third order in the thickness deviations. This was tested for $c=0.3$: halving the island height from 0.4 to 0.2 nm reduced the remainder by a factor of 8.11, close to the 8 expected of a cubic term. For $c=1/2$ the deviations are symmetric, $\langle\delta^3\rangle=0$, and the remainder is of fourth order: it falls by a factor close to 16.

For the islands of the problem,

$$\sigma^2=c(1-c)h^2=0.25\times16=4\ \text{nm}^2,$$

so the formula gives $2-4/4=1.0$ nm, 12 % below the exact value. The expansion is being used outside its safe range, because $\sigma=2$ nm is as large as $L$. The two estimates, 1.0 and 1.39 nm, lie on either side of the solution.

### Can the islands be detected?

**The oxide line at normal emission.** Suppose the oxide photoelectrons have the same attenuation length. Relative to a very thick film, their signal is

$$c\int_0^h e^{-z/L}\frac{dz}{L}=c\left(1-e^{-h/L}\right)=1-T.$$

The oxide-to-substrate ratio is therefore $R=(1-T)/T$. For a uniform film the same ratio is $(1-e^{-d/L})/e^{-d/L}=e^{d/L}-1$. Equating the two gives $e^{d/L}=1+R=1/T$, which is the previous equation for $d$. The ratio again yields 1.132 nm. When the two attenuation lengths are equal, agreement between the two methods is no evidence of a closed film. When they differ, because the lines have different kinetic energies, islands make the methods disagree: with a length of 1.65 nm for the oxide line, the ratio analysed as a uniform film gives 1.06 nm against 1.13 nm from the substrate line, and with 1.0 nm it gives 0.84 nm. These values solve $c\,(1-e^{-h/L_o})/T=(1-e^{-d/L_o})\,e^{d/L}$, with $L_o$ the length for the oxide line. An error common to both lengths rescales both thicknesses alike and leaves the disagreement in place. An error in their ratio can hide it: $L_o$ assumed about 13 % too long removes the difference when the true value is 1.65 nm, and about 3 % too long when it is 1.9 nm. An intensity ratio too high by about 9 % and 2 % respectively, for instance through the thick-film reference, hides it as well.

**Tilted emission.** At angle $a$ from the normal, a uniform film has path length $d/\cos a$, so the analyst uses $d=-L\cos a\,\ln T$. For straight paths a uniform film then gives the same $d$ at every angle. In a real oxide elastic scattering makes the effective attenuation length depend somewhat on angle, so a modest change between $0^\circ$ and $60^\circ$ is not by itself a sign of islands. For a film near 1 nm on a thick substrate the change is of the order of several per cent; for several nanometres of a strongly scattering oxide, or for a channel only one layer thick, it can reach tens of per cent, as large as the island effect computed below.

For islands, take parallel ridges of width $w$ and period $p=w/c$, viewed across the ridges. While climbing the height $h$, a ray moves sideways by $s=h\tan a$. A ray that stays inside a ridge is attenuated by $e^{-q}$, with $q=h/(L\cos a)$. If $s$ exceeds neither the ridge width nor the gap width, there are three groups of starting points in each period:

- a width $p-w-s$ from which rays stay in the gap and transmit 1;
- a width $w-s$ from which rays stay in the ridge and transmit $e^{-q}$;
- two strips of width $s$ from which rays cross one wall.

In each strip the fraction of the path lying in oxide runs evenly from 0 to 1. Its contribution is

$$\int_0^s e^{-qu/s}\,du=\frac{s}{q}\left(1-e^{-q}\right).$$

Adding the groups,

$$T=\frac1p\left[(p-w-s)+(w-s)e^{-q}+\frac{2s}{q}\left(1-e^{-q}\right)\right].$$

For $w=20$ nm, $p=40$ nm and $a=60^\circ$, one has $s=6.93$ nm and $q=4$, so

$$T=\frac{13.07+0.24+3.40}{40}=0.418.$$

With $L\cos a=1$ nm this gives $d=0.873$ nm. For very wide islands the wall strips are negligible and $d=0.675$ nm. Both differ clearly from the 1.132 nm found at normal emission, so for straight paths the film is shown not to be uniform.

The converse inference is unsafe. If the ridges are very narrow compared with $s$, each ray crosses many of them and collects an oxide path close to $ch/\cos a$. The inferred thickness then approaches $m=2$ nm. Between the wide-ridge value of 0.675 nm and the narrow-ridge value of 2 nm there must be a width that gives 1.132 nm at $60^\circ$ as well; the formula above puts it at $w\approx9.8$ nm. Equal results at two angles therefore do not prove that the film is uniform.

### Reading the numbers for a real film

The parameters are round values in the rough range met when a high-permittivity oxide is grown by atomic-layer deposition on an untreated layered semiconductor, whose surface offers few bonding sites. An attenuation length near 2 nm is typical, roughly, of photoelectrons with about 1 keV of kinetic energy in an oxide. Elastic scattering is included only as far as an effective attenuation length can represent it. It also deflects electrons across island walls, so for islands only a few nanometres wide the result at normal emission depends on the width as well, which this model does not describe.

The flat top is an idealisation. Consider instead paraboloid domes covering the same half of the area. Their height is $H(1-r^2)$, where $r$ is the distance from the centre in units of the base radius. Equal steps in $r^2$ enclose equal areas, so the heights are evenly distributed from 0 to $H$. The mean thickness is $cH/2$, and the transmission of a dome is $(L/H)(1-e^{-H/L})$.

- With the same peak, $H=4$ nm, the mean is 1.0 nm and the inferred thickness 0.67 nm.
- With the same volume, $H=8$ nm, the mean is 2.0 nm and the inferred thickness 0.95 nm.

The other effects considered are smaller, comparable or simply additive, each taken with the remaining parameters fixed:

- An assumed attenuation length 10 % too long raises $d$ in proportion, to 1.25 nm.
- An intensity 2 % too high lowers $d$ by $L\ln1.02=0.04$ nm, to 1.09 nm.
- Rays tilted by $10^\circ$ across the 20 nm ridges, but treated as normal, give 1.16 nm; the ridge formula gives 1.21 nm for 5 nm ridges and 1.32 nm for 2 nm ridges.
- A uniform 0.3 nm contamination layer with the same $L$ multiplies $T$ by $e^{-0.3/L}$. It adds 0.3 nm to $d$, giving 1.43 nm, provided it lies only on the tops and in the gaps and is absent from the clean reference. If it also coats the walls, the islands are widened and $d$ becomes 1.48 nm for 20 nm ridges and 1.62 nm for 5 nm ridges; if the reference carries the same layer, the factor cancels.

None of these four closes the gap to 2 nm. For a transistor, moreover, neither 1.13 nm nor 2 nm describes a gate dielectric: half of the channel has no oxide, and a gate metal deposited on this surface could touch it there. The numerical output lists the main values.

## Computed results

```
Attenuation length: 2.0 nm
Island height: 4.0 nm
Covered area fraction: 0.50
Transmission of an island: 0.1353
Area-averaged substrate signal / bare signal: 0.5677
Same signal from ray tracing: 0.5677
Signal of a uniform film of the mean thickness: 0.3679
Inferred uniform thickness, formula: 1.1324 nm
Inferred uniform thickness, matched film: 1.1324 nm
True mean thickness: 2.0000 nm
Inferred / true mean: 0.5662
True mean minus inferred: 0.8676 nm
Thickness variance: 4.000 nm^2
Small-spread estimate of inferred thickness: 1.000 nm
Remainder ratio on halving height (cubic law: 8): 8.11
Tall-island limit of inferred thickness: 1.3863 nm
Inferred from oxide/substrate ratio: 1.1324 nm
Ridge width for tilted rays: 20.0 nm
Diagnostic emission angle: 60 degrees
Inferred at that angle, these ridges: 0.873 nm
Inferred at that angle, very wide islands: 0.675 nm
Acceptance half-angle: 10 degrees
Inferred from cone-edge rays taken as normal: 1.157 nm
Domes, same peak: peak 4.0 nm, mean 1.000 nm, inferred 0.668 nm
Domes, same volume: peak 8.0 nm, mean 2.000 nm, inferred 0.947 nm
Relative error of attenuation length: 10 %
Inferred with attenuation length too long: 1.246 nm
Relative error of intensity: 2 %
Inferred with intensity too high: 1.093 nm
Uniform contamination layer: 0.3 nm
Inferred with contamination: 1.432 nm
Rough monolayer thickness: 0.3 nm
Literal half monolayer, mean thickness: 0.150 nm
Literal half monolayer, covered area: 3.75 %
Literal half monolayer, inferred thickness: 0.0659 nm
```
